# Comment on a single stacking-fault energy for basal slip in 6H-SiC

## The argument under review

The argument submitted for comment runs as follows.

> Every basal plane of 6H-SiC is close-packed. A partial slip on any of them leaves each atom with four bonds of the right length. The nearest surroundings of the fault are therefore the same whichever plane slips, and 6H-SiC has one energy for a single basal slip. It may be found by averaging over the planes of a cell.

The first two sentences hold in the ideal geometry, provided that the slip lies in the narrow gap between bilayers described below and has the right sense; a partial slip across the vertical bonds stretches them from 0.189 to 0.259 nm in either sense. The conclusion needs more: the energy beyond the nearest bonds must also be the same for every plane. The question is whether it is.

## What one slip does to the stacking

Take the crystal as a stack of Si-C bilayers with lateral positions A, B or C. Let $\sigma_i=+1$ if the step from bilayer $i$ to bilayer $i+1$ follows A→B→C→A, and $\sigma_i=-1$ if it follows the reverse order. The sequence ABCACB of 6H then reads

$$
(\sigma_1,\dots,\sigma_6)=(+,+,+,-,-,-),\qquad \sigma_{i+6}=\sigma_i,\qquad \sigma_{i+3}=-\sigma_i .
$$

It consists of blocks of three equal steps. Each block has one interior step and two edge steps.

Let $a$ be the in-plane lattice constant and $h=a\sqrt{2/3}$ the ideal bilayer spacing. In each bilayer, as labelled here, a C atom sits directly above a Si atom at distance $3h/4$. The next Si layer lies $h/4$ higher and is displaced sideways by $a/\sqrt3$ from the C atoms below. The two kinds of bond have equal length, since

$$
\frac{a^2}{3}+\frac{h^2}{16}=\frac{a^2}{3}+\frac{a^2}{24}=\frac{3a^2}{8}=\left(\frac{3h}{4}\right)^2 .
$$

The slip considered here takes place in the narrow gap of height $h/4$. Everything above the gap moves by a partial vector of length $b=a/\sqrt3$, which advances or sets back the letters of all upper bilayers by one place.

Suppose that the step across the gap is $+1$. Advancing the upper part makes it $+2$, which equals $-1$ modulo 3, an allowed step. Setting the upper part back makes it 0, which puts Si directly above C at distance $h/4$. For $a=0.308$ nm that distance is 0.063 nm, against a bond length of 0.189 nm, so this sense of slip is excluded. For a step $-1$ the two senses change places.

Steps within the upper part are differences between letters that have all moved together, so they do not change. One allowed slip is thus the reversal of one spin,

$$
\sigma_i\to-\sigma_i ,
$$

with all other spins fixed. This was tested on atomic positions for all six gaps and all six partial vectors: each allowed slip kept three bonds of the right length across the gap and reversed that one spin.

## The energy of one reversed spin

To go beyond the nearest bonds, write the energy per lateral cell as a third-neighbour Ising model,

$$
E=E_0-\sum_i\sum_{n=1}^{3}J_n\,\sigma_i\sigma_{i+n},
$$

where each pair is counted once. A positive $J_n$ favours equal steps at distance $n$. Products of an odd number of spins are absent because a rotation of the whole crystal by 180° about the $c$ axis reverses every spin and cannot change the energy. A product of four consecutive spins is allowed by this symmetry; it is left out here and restored below. The model describes a complete, isolated, planar fault at zero temperature, without free carriers.

The terms that contain a chosen $\sigma_i$ are

$$
E_i=-\sigma_i\sum_{n=1}^{3}J_n(\sigma_{i-n}+\sigma_{i+n}).
$$

Reversing $\sigma_i$ turns $E_i$ into $-E_i$, so the cost is $\Delta E=-2E_i$:

$$
\Delta E=2\sigma_i\sum_{n=1}^{3}J_n(\sigma_{i-n}+\sigma_{i+n}).
$$

**Interior step.** Take $i=2$, where $\sigma_2=+1$. The neighbour sums are

$$
\begin{aligned}
n=1:&\quad \sigma_1+\sigma_3=+2,\\
n=2:&\quad \sigma_0+\sigma_4=\sigma_6+\sigma_4=-2,\\
n=3:&\quad \sigma_{-1}+\sigma_5=2\sigma_5=-2 .
\end{aligned}
$$

Hence

$$
\Delta E_{\rm int}=2(2J_1-2J_2-2J_3)=4(J_1-J_2-J_3).
$$

**Edge step.** Take $i=1$, where again $\sigma_1=+1$:

$$
\begin{aligned}
n=1:&\quad \sigma_0+\sigma_2=-1+1=0,\\
n=2:&\quad \sigma_{-1}+\sigma_3=-1+1=0,\\
n=3:&\quad \sigma_{-2}+\sigma_4=2\sigma_4=-2 .
\end{aligned}
$$

Hence

$$
\Delta E_{\rm edge}=-4J_3 .
$$

For the other edge, $i=3$, the sums are $\sigma_2+\sigma_4=0$, $\sigma_1+\sigma_5=0$ and $\sigma_0+\sigma_6=-2$, with the same result. In a minus block all spins have the opposite sign, and the products are unchanged. Of the six gaps in a period, four therefore have the edge cost and two have the interior cost.

## Where the argument fails, and where it would hold

The difference between the two costs is

$$
\Delta E_{\rm int}-\Delta E_{\rm edge}=4(J_1-J_2).
$$

With these three pair couplings, the step from equal bonds to equal energies fails unless $J_1=J_2$. The reason can be read from the sums. An edge step has one like and one unlike neighbour at distance one, and again at distance two. Reversing it moves a block boundary by one place, and the contributions of $J_1$ and $J_2$ cancel. An interior step has two like nearest neighbours, and reversing it creates two new boundaries.

Two energies are present even if $J_1$ is the only non-zero coupling: they are then $4J_1$ and zero. Adding $J_2$ changes the interior cost to $4(J_1-J_2)$ and leaves the edge cost at zero. The third neighbour is thus not what makes the planes differ. Within pair couplings, it is the shortest range at which the edge fault acquires a cost at all. That cost is positive if $J_3<0$; the interior cost is positive if $J_1>J_2+J_3$.

The argument does give the right count for some other polytypes in this model, for example 3C and 4H. In 3C all spins are equal, each neighbour sum times $\sigma_i$ is 2, and every plane costs $4(J_1+J_2+J_3)$. In 4H, with spins $(+,+,-,-)$, every step is at the edge of a block. For its first step the sums at $n=1,2,3$ are $0,-2,0$, which gives $-4J_2$, and the other three steps give the same. A single value for 4H is therefore no evidence for a single value in 6H. Even in 4H the single value belongs to the pair couplings: the block sequences $\dots2,3,1,2\dots$ and $\dots2,1,3,2\dots$ are distinct structures, and four-spin terms spanning five steps can separate them.

## Numbers in the regime of SiC

Take the round values $J_1=2.0$, $J_2=-2.0$ and $J_3=-0.4$ meV per lateral cell. They are rough choices of the size appropriate to SiC, not computed couplings. Then

$$
\Delta E_{\rm edge}=-4(-0.4)=1.6\ \text{meV},
$$

$$
\Delta E_{\rm int}=4(2.0+2.0+0.4)=17.6\ \text{meV}.
$$

The cell area is $\sqrt3a^2/2=0.0822\ \text{nm}^2$, so 1 meV per cell equals 1.95 mJ/m². The fault energies are $\gamma_{\rm edge}=3.1$ mJ/m² and $\gamma_{\rm int}=34$ mJ/m², a ratio of 11.

The average proposed in the argument is

$$
\frac{4(1.6)+2(17.6)}{6}=6.9\ \text{meV per cell}.
$$

No plane has this energy. It is about 4.3 times the edge cost and about 0.39 of the interior cost.

The difference matters for the stress needed to make a fault. When a partial dislocation sweeps unit area, a shear stress $\tau$ resolved along its slip vector does work $\tau b$, while the new fault costs $\gamma$. The work pays for the fault if

$$
\tau>\frac{\gamma}{b}.
$$

With $b=0.178$ nm this gives about 18 MPa for an edge plane and 190 MPa for an interior plane. These are not yield stresses: lattice friction, line tension and the nucleation of the dislocation are left out. The direction of the load also enters. The three allowed vectors of a given gap are 120° apart, so the best of them lies within 60° of any in-plane shear direction, and the resolved fraction of the applied shear is between one half and one.

## The same costs from bulk polytypes

The couplings need not be known separately. Average the spin products over a period and omit $E_0$, which is common to all polytypes. The energies per bilayer are

$$
\begin{aligned}
e_{3C}&=-J_1-J_2-J_3,\\
e_{2H}&=J_1-J_2+J_3,\\
e_{4H}&=J_2,\\
e_{6H}&=-\tfrac13J_1+\tfrac13J_2+J_3 .
\end{aligned}
$$

In 6H, for example, four of the six nearest-neighbour products are $+1$ and two are $-1$, with average $1/3$. At distance two the average is $-1/3$, and at distance three it is $-1$. Combining the energies so that $J_1$ and $J_2$ drop out gives

$$
\begin{aligned}
e_{3C}+2e_{4H}-3e_{6H}
&=(-1+1)J_1+(-1+2-1)J_2+(-1-3)J_3\\
&=-4J_3=\Delta E_{\rm edge}.
\end{aligned}
$$

For the interior fault,

$$
\begin{aligned}
e_{3C}+3e_{2H}+2e_{4H}-6e_{6H}
&=(-1+3+2)J_1+(-1-3+2-2)J_2\\
&\quad+(-1+3-6)J_3\\
&=4(J_1-J_2-J_3)=\Delta E_{\rm int}.
\end{aligned}
$$

The coefficients on each left side add to zero, so energies relative to 3C may be used. For the chosen couplings these are 3.200 meV for 2H, $-2.400$ meV for 4H and $-2.133$ meV for 6H. The edge cost is $2(-2.400)-3(-2.133)=1.6$ meV, as before. The factor 3 is a warning for calculations: an error of 0.1 meV per bilayer in the 6H energy alone shifts the edge cost by 0.3 meV, or 19% of its value. The same error shifts the interior cost by 0.6 meV, or 3%.

With these couplings 4H lies below 6H, yet every single slip in 6H costs energy. The order depends on the choice: $e_{4H}-e_{6H}=\tfrac13J_1+\tfrac23J_2-J_3$, which turns positive for $J_1=3.0$ meV at the same $J_2$ and $J_3$. Stability against one reversed spin does not make a structure the ground state. The 3C fault costs $-1.6$ meV, so 3C is unstable even against one slip. That this equals minus the edge cost of 6H is an accident of the choice $J_1+J_2=0$.

## Are there two faults or three?

The statement "two energies" must not be read as "two structures". Reversing the first step of a plus block lengthens the minus block before it and gives the block lengths $\dots3,4,2,3\dots$. Reversing the last step gives $\dots3,2,4,3\dots$. An interior slip gives $\dots3,1,1,1,3\dots$.

The two edge sequences are mirror images along $c$. The crystal is polar: turning the stack upside down also exchanges the order of Si and C. No symmetry of the crystal therefore makes the two edge faults equivalent, and there are three distinct structures. The pair energy cannot tell the edge faults apart because $\sigma_i\sigma_{i+n}$ reads the same in both directions.

How far must an interaction reach to separate them? Suppose that the energy is a sum of terms, each depending on a window of consecutive spins, with globally reversed windows equivalent. It suffices to compare the numbers of six-spin windows of each kind, because these fix the numbers of all shorter ones. Classify the windows by the block boundaries they contain.

- One boundary: the pieces are $3|3$, $4|2$ or $2|4$. Within $3,4,2,3$ and within $3,2,4,3$, each occurs once.
- Two boundaries: the window holds one complete block of length 2, 3 or 4, with end pieces of total length 4, 3 or 2. The block of length 2 has neighbours of lengths 3 and 4 in both faults, so all divisions of the ends fit. For the other two lengths no end piece exceeds 2, and every neighbour is long enough. The counts agree.
- Three boundaries: two adjacent complete blocks would need a total length of at most 4. Neither fault has such a pair.

A window with no boundary cannot occur, since the longest block has four steps. All counts agree up to six spins. At seven they differ: the pattern $-\,{+}{+}{+}\,{-}{-}\,+$ contains a complete 3 followed by a complete 2, which occurs in $3,2,4,3$ and not in $3,4,2,3$. A direct count confirms seven as the shortest window that distinguishes them. Within local stacking energies, a splitting of the two edge faults thus needs terms that span at least seven steps, or eight bilayers. Such terms are permitted, but their size is not determined here.

## What the omitted couplings do

The four-spin term left out above is $-K\sum_i\sigma_i\sigma_{i+1}\sigma_{i+2}\sigma_{i+3}$. Reversing one spin changes the sign of the four products that contain it, so the cost is $2K$ times their original sum. For the edge step $i=1$ the products are $-1,+1,-1,-1$, with sum $-2$. For the interior step they are $+1,-1,-1,+1$, with sum zero. Therefore

$$
\Delta E_{\rm edge}=-4(J_3+K),\qquad \Delta E_{\rm int}=4(J_1-J_2-J_3).
$$

A trial value $K=0.1$ meV lowers the edge cost from 1.6 to 1.2 meV, a change of 25%. Nothing forces $K$ to be this small, since it spans the same four steps as $J_3$. A pair force between bilayers four apart depends only on whether the four steps between them sum to zero. That condition equals $\tfrac38-\tfrac18\sum_{j<k}\sigma_j\sigma_k+\tfrac38\sigma_1\sigma_2\sigma_3\sigma_4$, so such a force gives $K=-3J_3$ and an edge cost $8J_3$, opposite in sign to $-4J_3$. The size of $K$ in SiC is not determined here, and the sign of the edge cost is set by $J_3+K$, not by $J_3$ alone.

The bulk relation for the edge survives this term. It adds $-K$ to each of $e_{3C}$, $e_{2H}$ and $e_{4H}$, and $+K/3$ to $e_{6H}$, so the edge combination gains $-K-2K-K=-4K$, as it should. The interior combination gains $-K-3K-2K-2K=-8K$, although the true cost is unchanged. For the trial $K$ it is 0.8 meV too low, or 5% of the interior cost.

Longer pair couplings enter through the same neighbour sums. At the edge step these are 0, 0 and 2 for $n=4,5,6$; at the interior step they are $-2$, 2 and 2. The edge cost gains $4J_6$ and the interior cost gains $4(-J_4+J_5+J_6)$. The next pair coupling after $J_3$ to affect the edge fault is thus $J_6$. A trial $J_6=0.1$ meV would raise the edge cost by 0.4 meV. The bulk relations are less robust: $J_5$ and $J_6$ leave them exact, but $J_4$ makes both combinations differ from the true costs by $-4J_4$. A trial $J_4=0.1$ meV leaves the true edge cost unchanged and makes its bulk estimate 0.4 meV, or 25%, too low.

## Comparison with real material

Fault energies reported for SiC are, as rough sizes, a few mJ/m² in 6H and around 15 mJ/m² in 4H. The model gives 3.1 mJ/m² for the edge fault in 6H and $8.0\times1.95\approx16$ mJ/m² for 4H. Since the couplings were chosen in this regime, the agreement is not an independent check. Real doped layers and real growth temperatures break two assumptions, the absence of carriers and zero temperature, and both matter most for the small edge energy.

In n-type material a fault may trap electrons. Let its level lie $\Delta$ below the bulk Fermi level, and let donors of density $N$ be depleted over a width $w$ on each side. The trapped sheet density is $n_s=2Nw$. At distance $x$ from the outer edge of the depleted layer the field is $eNx/\varepsilon$, so the energy gained per area is

$$
g=2Nw\Delta-2\int_0^w\frac{\varepsilon}{2}\left(\frac{eNx}{\varepsilon}\right)^2dx
=2Nw\Delta-\frac{e^2N^2w^3}{3\varepsilon}.
$$

Setting $dg/dw=0$ gives $w^2=2\varepsilon\Delta/(e^2N)$. The field energy is then $2Nw\Delta/3$, and

$$
g=\tfrac23n_s\Delta .
$$

For assumed values $\Delta=0.2$ eV, $N=10^{18}$ cm⁻³ and relative permittivity 9.7, one finds $w=14.6$ nm, $n_s=2.9\times10^{12}$ cm⁻² and $g=0.63$ mJ/m². This is 20% of the edge energy and about 2% of the interior energy, if the same $\Delta$ is used for both. The gain grows as $\sqrt N$ and reaches about 2.0 mJ/m² at $10^{19}$ cm⁻³. At zero temperature, within this mean-field electrostatic picture, it is an upper estimate for the assumed depth, because the kinetic energy of electrons in the fault layer is left out. At finite temperature it is not: the entropy of the dilute electron sheet raises the free-energy gain, to about 0.7–0.8 mJ/m² at 300 K for an assumed in-plane mass of $0.4\,m_e$ and one to three valleys. The depth itself is generous, since at 300 K and this doping the Fermi level lies roughly 0.13 eV below the conduction-band edge, so $\Delta=0.2$ eV requires a level about 0.33 eV below that edge. It is not a strict bound: exchange and correlation among the trapped electrons are also left out, and they would raise the gain. Carrier injection in a working device is a non-equilibrium process that this estimate does not cover.

At high temperature the fault also changes the phonon frequencies $\omega$. In the classical limit the vibrational free energy is $k_BT\sum\ln(\hbar\omega/k_BT)$. If the fault lowers the sum of $\ln\omega$ per lateral cell by $s$, the free energy falls by $k_BTs$. At 2300 K, a temperature typical of crystal growth, $k_BT=198$ meV, and the edge cost is cancelled by

$$
s=\frac{1.6}{198}=0.008 .
$$

The interior cost would need $s=17.6/198=0.09$. For a phonon of 60 meV the quantum result differs from the classical one by less than 1%, and for one of 120 meV by 3%. A softening $s=0.008$ of a 60 meV mode also lowers the zero-point energy by 0.24 meV, or 15% of the edge cost, even at zero temperature. A summed softening of 0.8% over all modes is small, so the zero-temperature model cannot settle the sign of the edge free energy at growth temperature.

## Requested changes

The claim of one fault energy for 6H-SiC should be withdrawn, and the average over planes with it. Each quoted energy should name the slipped step, for instance through the resulting block lengths. Where an experiment or calculation resolves the polarity of the crystal, the sequences 4,2 and 2,4 should be reported separately, since their equality belongs to the model and is not required by symmetry. The numerical output below lists the values used here.

## Computed values

```
Inputs J1, J2, J3 (meV per cell): 2.0 -2.0 -0.4
In-plane lattice constant: 0.308 nm
Lateral cell area: 0.0822 nm^2
Partial slip length: 0.1778 nm
Si-C bond length, ideal geometry: 0.1886 nm
Si-C distance after wrong-sense slip: 0.0629 nm
1 meV per cell = 1.950 mJ/m^2
6H slip costs, steps 1 to 6 (meV per cell): 1.60 17.60 1.60 1.60 17.60 1.60
Edge fault: 1.60 meV per cell = 3.12 mJ/m^2
Interior fault: 17.60 meV per cell = 34.3 mJ/m^2
Ratio interior/edge: 11.0
Average over six planes: 6.93 meV per cell
4H fault, every plane: 8.00 meV per cell
3C fault, every plane: -1.60 meV per cell
Bulk 2H minus 3C: 3.200 meV per bilayer
Bulk 3C minus 3C: 0.000 meV per bilayer
Bulk 4H minus 3C: -2.400 meV per bilayer
Bulk 6H minus 3C: -2.133 meV per bilayer
Blocks near first-step edge fault: [3, 3, 4, 2, 3, 3]
Blocks near last-step edge fault: [3, 3, 3, 2, 4, 3]
Blocks near interior fault: [3, 3, 1, 1, 1, 3, 3]
Shortest window splitting the edge faults: 7 spins
Stress to pay for edge fault: 17.5 MPa
Stress to pay for interior fault: 193 MPa
Trial size of K or J6: 0.1 meV
Edge shift from K: -0.40 meV per cell
Edge shift from J6: 0.40 meV per cell
Assumed trap depth: 0.2 eV; donors: 1e+18 cm^-3
Assumed relative permittivity: 9.7
Depletion width each side: 14.6 nm
Trapped sheet density: 2.93e+12 cm^-2
Trapping gain, upper estimate: 0.63 mJ/m^2
Trapping gain / edge fault energy: 0.20
Trapping gain / interior fault energy: 0.018
Temperature for vibrations: 2300 K; kT = 198.2 meV
Summed log softening cancelling edge cost: 0.0081
Quantum/classical ratio for a 60 meV mode: 1.0076
```
